# First-order change of TE zero-order grating reflection from Lorentz reciprocity: a program that tests the result

```python
"""
Result under test: first-order change of the TE zero-order reflection amplitude
    delta r = i k0^2/(2 kz P) * integral_cell delta_eps * E * E_rev dx dz
E     : field for unit incidence exp(i kx x - i kz z), time factor exp(-i w t)
E_rev : field of the same unperturbed grating for unit incidence with -kx
P     : period; k0 = 2 pi/wavelength; kx = k0 sin(theta); kz = k0 cos(theta)
r is referred to the plane z = 0, the top of the lines. Lengths are in nm.
"""
import numpy as np
from scipy.linalg import toeplitz

PERIOD, WAVELENGTH, ANGLE_DEG = 100.0, 500.0, 65.0
N_SI = 4.3 + 0.07j          # rough typical index of silicon near 500 nm
N_OX = 1.46                 # rough typical index of silicon dioxide
STEP = 20.0                 # height of each of the four steps
EDGES = np.array([[32., 66.], [28., 64.], [24., 62.], [20., 60.]])  # top first
EPS_SI, EPS_OX = N_SI**2, N_OX**2
K0 = 2*np.pi/WAVELENGTH
SIN = np.sin(np.radians(ANGLE_DEG))
KX, KZ = K0*SIN, K0*np.sqrt(1 - SIN**2)
G = 2*np.pi/PERIOD
PREF = 1j*K0**2/(2*KZ*PERIOD)


def gauss(a, b, n=48):
    t, w = np.polynomial.legendre.leggauss(n)
    return (a + b)/2 + (b - a)/2*t, (b - a)/2*w


def make_lines(edges, eps=EPS_SI):
    return [(STEP, 1.0, [(l, r, eps)]) for l, r in edges]


def solve(slabs, eps_sub=EPS_SI, sin_angle=SIN, k0=K0, n_ord=20):
    """Fourier modal solution; slabs = (thickness, background, segments)."""
    m = np.arange(-n_ord, n_ord + 1)
    kxm = k0*sin_angle + m*G
    q_air = np.sqrt(k0**2 - kxm**2 + 0j)
    q_sub = np.sqrt(k0**2*eps_sub - kxm**2 + 0j)
    p = np.arange(1, 2*n_ord + 1)
    admit = np.diag(-1j*q_sub)               # dE/dz = admit E
    stack = []
    for h, back, segs in reversed(slabs):
        c0, cp, cm = back + 0j, np.zeros(2*n_ord, complex), np.zeros(2*n_ord, complex)
        for l, r, eps in segs:
            c0 += (eps - back)*(r - l)/PERIOD
            cp += (eps - back)*(np.exp(-1j*G*p*l) - np.exp(-1j*G*p*r))/(1j*G*p*PERIOD)
            cm += (eps - back)*(np.exp(1j*G*p*l) - np.exp(1j*G*p*r))/(-1j*G*p*PERIOD)
        eps_mat = toeplitz(np.r_[c0, cp], np.r_[c0, cm])
        lam, vec = np.linalg.eig(np.diag(kxm**2) - k0**2*eps_mat)
        root, inv = np.sqrt(lam + 0j), np.linalg.inv(vec)
        c_mat = (vec*(root/np.tanh(root*h))) @ inv
        s_mat = (vec*(root/np.sinh(root*h))) @ inv
        down = np.linalg.solve(admit + c_mat, s_mat)   # E_bottom = down E_top
        admit = c_mat - s_mat @ down
        stack.append((h, vec, root, inv, down))
    unit = (m == 0).astype(complex)
    kz = q_air[n_ord]
    refl = np.linalg.solve(np.diag(1j*q_air) - admit, admit @ unit + 1j*kz*unit)
    e_top, layers = unit + refl, []
    for h, vec, root, inv, down in reversed(stack):
        e_bot = down @ e_top
        layers.append((h, vec, root, inv @ e_top, inv @ e_bot))
        e_top = e_bot
    return dict(r=refl[n_ord], layers=layers, kxm=kxm, q_sub=q_sub, t=e_top)


def field(sol, i, x, u):
    """Field in slab i at positions x and heights u above the slab bottom."""
    h, vec, root, ct, cb = sol['layers'][i]
    u = np.atleast_1d(u)[:, None]
    amp = (np.sinh(root*u)*ct + np.sinh(root*(h - u))*cb)/np.sinh(root*h)
    return (amp @ vec.T) @ np.exp(1j*np.outer(sol['kxm'], np.atleast_1d(x)))


def wall(a, b, i, x, conj=False):
    u, w = gauss(0, STEP)
    fb = field(b, i, x, u)[:, 0]
    return np.sum(w*field(a, i, x, u)[:, 0]*(fb.conj() if conj else fb))


def area(a, b, i, x0, x1, conj=False):
    u, wu = gauss(0, STEP)
    x, wx = gauss(x0, x1)
    fb = field(b, i, x, u)
    return wu @ (field(a, i, x, u)*(fb.conj() if conj else fb)) @ wx


def walls(a, b, edges, conj=False):
    return np.array([[wall(a, b, i, x, conj) for x in e] for i, e in enumerate(edges)])


def grid_reflection(h):
    """Independent real-space difference solution on square cells of side h."""
    n = int(round(PERIOD/h))
    x = (np.arange(n) + 0.5)*h
    kxm = KX + G*(np.arange(n) - n//2)
    four = np.exp(1j*np.outer(x, kxm))/np.sqrt(n)
    lap = -2*np.eye(n, dtype=complex) + np.eye(n, k=1) + np.eye(n, k=-1)
    lap[-1, 0] += np.exp(1j*KX*PERIOD)
    lap[0, -1] += np.exp(-1j*KX*PERIOD)

    def step_factor(eps):
        c = 1 + (1 - np.cos(kxm*h)) - h**2*K0**2*eps/2
        return c + 1j*np.sqrt(1 - c**2 + 0j)
    ratio = (four*step_factor(EPS_SI)) @ four.conj().T   # lower row / this row
    for l, r in EDGES[::-1]:
        eps = np.where((x > l) & (x < r), EPS_SI, 1.0)
        mat = 2*np.eye(n) - lap - np.diag(h**2*K0**2*eps)
        for _ in range(int(round(STEP/h))):
            ratio = np.linalg.inv(mat - ratio)
    rh, g = four.conj().T @ ratio @ four, np.sqrt(step_factor(1.0 + 0j))
    z = n//2
    rhs = rh[:, z]/g[z]
    rhs[z] -= g[z]
    return np.linalg.solve(np.diag(1/g) - rh*g, rhs)[z]


def film_reflection(eps_film, t):
    """Closed formula for a film on silicon, phase referred to the film top."""
    qf, qs = np.sqrt(K0**2*eps_film - KX**2 + 0j), np.sqrt(K0**2*EPS_SI - KX**2)
    r1, r2 = (KZ - qf)/(KZ + qf), (qf - qs)/(qf + qs)
    ph = np.exp(2j*qf*t)
    return (r1 + r2*ph)/(1 + r1*r2*ph)


def refl_edges(edges):
    return solve(make_lines(edges))['r']


# ---- the solver itself
fwd, rev = solve(make_lines(EDGES)), solve(make_lines(EDGES), sin_angle=-SIN)
r0 = fwd['r']
R0 = abs(r0)**2
assert abs(solve([(80., EPS_OX, [])])['r'] - film_reflection(EPS_OX, 80.)) < 1e-10
r_grid = (4*grid_reflection(1.0) - grid_reflection(2.0))/3
grid_gap = abs(r_grid - r0)
assert grid_gap < 2e-3      # remaining error of the extrapolated 1 nm grid
order_gap = abs(solve(make_lines(EDGES), n_ord=30)['r'] - r0)
assert order_gap < 5e-4     # truncation of the Fourier series
absorbed = sum(EPS_SI.imag*area(fwd, fwd, i, *e, conj=True).real
               for i, e in enumerate(EDGES))*K0**2/(KZ*PERIOD)
into_sub = np.sum(fwd['q_sub'].real*abs(fwd['t'])**2)/KZ
assert abs(R0 + absorbed + into_sub - 1) < 1e-6

# ---- reciprocity, and the identity for a finite change
assert abs(rev['r'] - r0) < 1e-9
mid_f, mid_r = field(fwd, 1, 46., 10.)[0, 0], field(rev, 1, 46., 10.)[0, 0]
assert abs(mid_f - mid_r) > 1e-2
big = EDGES.copy()
big[1, 1] += 6.0
sol_big = solve(make_lines(big))
finite_true = sol_big['r'] - r0
finite_overlap = PREF*(EPS_SI - 1)*area(sol_big, rev, 1, 64., 70.)
finite_first = PREF*(EPS_SI - 1)*area(fwd, rev, 1, 64., 70.)
assert abs(finite_true - finite_overlap) < 1e-7

# ---- first order in a weak permittivity change inside one step
def weak(s):
    slabs = make_lines(EDGES)
    slabs[2] = (STEP, 1.0, [(24., 62., EPS_SI), (70., 85., 1.0 + s)])
    return solve(slabs)['r'] - r0
first = PREF*area(fwd, rev, 2, 70., 85.)
assert abs((weak(1e-3) - weak(-1e-3))/2e-3 - first) < 1e-4*abs(first)

# ---- wall motion: line width, lean, rigid shift
I = walls(fwd, rev, EDGES)
SCALE = PREF*(EPS_SI - 1)
WIDEN = np.array([[-0.5, 0.5]]*4)
LEAN = np.array([[w, w] for w in (0.875, 0.625, 0.375, 0.125)])
SIGN = np.array([-1.0, 1.0])
dr_width = SCALE*np.sum(WIDEN*SIGN*I)
dr_lean = SCALE*np.sum(LEAN*SIGN*I)
d = 0.02
for shape, value in ((WIDEN, dr_width), (LEAN, dr_lean)):
    numeric = (refl_edges(EDGES + d*shape) - refl_edges(EDGES - d*shape))/(2*d)
    assert abs(numeric - value) < 1e-4*abs(dr_width)
rigid = abs(np.sum(SIGN*I))/np.sum(abs(I))
assert rigid < 1e-6
wrong_same = SCALE*np.sum(WIDEN*SIGN*walls(fwd, fwd, EDGES))
wrong_conj = SCALE*np.sum(WIDEN*SIGN*walls(fwd, fwd, EDGES, conj=True))
err_same = abs(wrong_same/dr_width - 1)
err_conj = abs(wrong_conj/dr_width - 1)
assert err_same > 0.05 and err_conj > 0.05

def remainder(s):
    return abs(refl_edges(EDGES + s*WIDEN) - r0 - s*dr_width)
ratio_rem = remainder(0.2)/remainder(0.1)
assert 3.6 < ratio_rem < 4.4

# ---- mirror-symmetric lines: lean has no first-order effect
SYM = np.array([[33., 67.], [32., 68.], [31., 69.], [30., 70.]])
MIRROR = 50.0               # mirror plane; unit incidence fixes the phase below
sf, sr = solve(make_lines(SYM)), solve(make_lines(SYM), sin_angle=-SIN)
mirrored = np.exp(-2j*KX*MIRROR)*field(sf, 1, 2*MIRROR - 41., 7.)[0, 0]
assert abs(field(sr, 1, 41., 7.)[0, 0] - mirrored) < 1e-8
sym_lean = abs(SCALE*np.sum(LEAN*SIGN*walls(sf, sr, SYM)))
assert sym_lean < 1e-6
assert abs(refl_edges(SYM + 2*LEAN) - refl_edges(SYM - 2*LEAN)) < 1e-8

# ---- thin film on a bare substrate, against the closed film formula
r_bare = film_reflection(EPS_OX, 0.0)
def film_change(t):          # phase referred to the substrate surface
    return film_reflection(EPS_OX, t)*np.exp(-2j*KZ*t) - r_bare
film_first = 1j*K0**2*(EPS_OX - 1)*(1 + r_bare)**2/(2*KZ)
assert abs(film_change(1e-3)/1e-3 - film_first) < 1e-3*abs(film_first)

# ---- worked example: 1 nm wider lines
r_wide = refl_edges(EDGES + WIDEN)
dR_width = 2*(np.conj(r0)*dr_width).real
dR_lean = 2*(np.conj(r0)*dr_lean).real
dR_full = abs(r_wide)**2 - R0
dR_steps = 2*(np.conj(r0)*SCALE*I.sum(axis=1)/2).real
assert abs(dR_steps.sum() - dR_width) < 1e-10

# ---- neglected effects, as changes of R
t = 1.5
coated = [(t, 1.0, [(32. - t, 66. + t, EPS_OX)])]
for j, (l, r) in enumerate(EDGES):
    segs = [(l - t, l, EPS_OX), (l, r, EPS_SI), (r, r + t, EPS_OX)]
    coated.append((STEP - (t if j == 3 else 0), 1.0, segs))
coated.append((t, EPS_OX, [(20., 60., EPS_SI)]))
radius = 5.0
corner = sum(field(fwd, 0, x, STEP)[0, 0]*field(rev, 0, x, STEP)[0, 0] for x in EDGES[0])
dr_corner = -SCALE*(1 - np.pi/4)*radius**2*corner
ang, wa = gauss(ANGLE_DEG - 3, ANGLE_DEG + 3, 7)
R_cone = sum(w*abs(solve(make_lines(EDGES), sin_angle=np.sin(np.radians(a)))['r'])**2
             for a, w in zip(ang, wa))/6
lam, wl = gauss(WAVELENGTH - 2, WAVELENGTH + 2, 5)
R_band = sum(w*abs(solve(make_lines(EDGES), k0=2*np.pi/a)['r'])**2
             for a, w in zip(lam, wl))/4
eps_hot = (N_SI + 10*4e-4)**2      # 10 K at a rough 4e-4 per K
R_hot = abs(solve(make_lines(EDGES, eps_hot), eps_sub=eps_hot)['r'])**2
curv = abs(r_wide)**2 + abs(refl_edges(EDGES - WIDEN))**2 - 2*R0
effects = [("oxide 1.5 nm added outside unchanged silicon, ledges bare", abs(solve(coated)['r'])**2 - R0),
           ("top corners, radius 5 nm, 1st order with corner-point fields, wrong sign and size", 2*(np.conj(r0)*dr_corner).real),
           ("angular spread +-3 deg in the plane of incidence", R_cone - R0),
           ("bandwidth +-2 nm", R_band - R0),
           ("10 K warmer, 4e-4 per K, real index only", R_hot - R0),
           ("width variation, sigma 1 nm", curv/2),
           ("polarizer leak 1e-4, upper bound", 1e-4*max(R0, 1 - R0))]


def c(z, n=5):
    return f"{z.real:+.{n}f} {z.imag:+.{n}f}i"


print(f"period {PERIOD:.0f} nm, wavelength {WAVELENGTH:.0f} nm, angle {ANGLE_DEG:.0f} deg")
print(f"silicon index {N_SI.real} + {N_SI.imag}i, eps = {c(EPS_SI, 4)}")
print(f"k0 = {K0:.6f} /nm, kx = {KX:.6f} /nm, kz = {KZ:.6f} /nm")
print(f"prefactor C = i k0^2/(2 kz P) = {PREF.imag:.5e} i /nm^2")
print(f"C (eps - 1) = {SCALE.real:+.5e} {SCALE.imag:+.5e}i /nm^2")
print(f"r forward  = {c(r0)}")
print(f"r reversed = {c(rev['r'])}")
print(f"R = {R0:.5f}, absorbed in lines {absorbed:.5f}, into substrate {into_sub:.5f}")
print(f"|r| gap to real-space grid solver {grid_gap:.1e}, to 61 orders {order_gap:.1e}")
print(f"E forward, reversed at x=46, z=-30 nm: {c(mid_f, 3)}, {c(mid_r, 3)}")
print("wall overlaps, integral E E_rev dz (nm), steps from the top:")
for k in range(4):
    print(f" step {k+1} walls {EDGES[k,0]:.0f},{EDGES[k,1]:.0f} nm: L {c(I[k,0],4)}, R {c(I[k,1],4)}")
print(f"sum of all eight wall overlaps = {c(I.sum(), 4)} nm")
print(f"dr/dwidth = {c(dr_width, 6)} /nm")
print(f"dR/dwidth = {dR_width:+.6f} /nm")
print("dR/dwidth by step, top first: " + ", ".join(f"{v:+.6f}" for v in dR_steps) + " /nm")
print(f"dr/dlean = {c(dr_lean, 6)} /nm, dR/dlean = {dR_lean:+.6f} /nm")
print(f"symmetric lines: |dr/dlean| = {sym_lean:.1e} /nm")
print(f"rigid shift: |signed sum|/sum of moduli = {rigid:.1e}")
print(f"1 nm wider, full solution: delta r = {c(r_wide - r0, 6)}")
print(f"1 nm wider, delta R: full {dR_full:+.6f}, first order {dR_width:+.6f}")
print(f"remainder of r at 0.2 nm over that at 0.1 nm = {ratio_rem:.3f}")
print(f"relative error of dr/dwidth with E E: {err_same:.3f}, with E E*: {err_conj:.3f}")
print(f"6 nm move of one wall: true delta r        {c(finite_true, 6)}")
print(f"6 nm move: overlap with perturbed field    {c(finite_overlap, 6)}")
print(f"6 nm move: overlap with unperturbed field  {c(finite_first, 6)}")
print(f"bare silicon r = {c(r_bare)}")
print(f"1 nm oxide film on bare silicon, first order: {c(film_first, 6)}")
print(f"1 nm oxide film on bare silicon, film formula: {c(film_change(1.0), 6)}")
print("neglected effects: change of R, equivalent width error")
for name, val in effects:
    print(f" {name}: {val:+.2e}, {val/dR_width:+.3f} nm")
print("checks complete")
```

Running it gives:

```
period 100 nm, wavelength 500 nm, angle 65 deg
silicon index 4.3 + 0.07i, eps = +18.4851 +0.6020i
k0 = 0.012566 /nm, kx = 0.011389 /nm, kz = 0.005311 /nm
prefactor C = i k0^2/(2 kz P) = 1.48673e-04 i /nm^2
C (eps - 1) = -8.95010e-05 +2.59956e-03i /nm^2
r forward  = -0.78071 -0.02935i
r reversed = -0.78071 -0.02935i
R = 0.61036, absorbed in lines 0.05109, into substrate 0.33854
|r| gap to real-space grid solver 8.5e-07, to 61 orders 5.9e-07
E forward, reversed at x=46, z=-30 nm: -0.039 +0.360i, +0.285 +0.204i
wall overlaps, integral E E_rev dz (nm), steps from the top:
 step 1 walls 32,66 nm: L +0.7132 +0.8559i, R +0.8133 +0.6616i
 step 2 walls 28,64 nm: L -0.9516 +0.9747i, R -0.7258 +1.1302i
 step 3 walls 24,62 nm: L -1.1483 -0.5421i, R -1.3026 -0.3081i
 step 4 walls 20,60 nm: L +0.2509 -0.7815i, R +0.0793 -0.9768i
sum of all eight wall overlaps = -2.2715 +1.0140i nm
dr/dwidth = -0.001216 -0.002998i /nm
dR/dwidth = +0.002075 /nm
dR/dwidth by step, top first: +0.003074, +0.004288, -0.001712, -0.003575 /nm
dr/dlean = +0.000011 +0.000389i /nm, dR/dlean = -0.000040 /nm
symmetric lines: |dr/dlean| = 2.1e-16 /nm
rigid shift: |signed sum|/sum of moduli = 3.2e-14
1 nm wider, full solution: delta r = -0.001074 -0.002802i
1 nm wider, delta R: full +0.001851, first order +0.002075
remainder of r at 0.2 nm over that at 0.1 nm = 3.986
relative error of dr/dwidth with E E: 1.054, with E E*: 5.106
6 nm move of one wall: true delta r        -0.014788 -0.010108i
6 nm move: overlap with perturbed field    -0.014788 -0.010108i
6 nm move: overlap with unperturbed field  -0.014611 -0.009235i
bare silicon r = -0.81733 -0.00283i
1 nm oxide film on bare silicon, first order: +0.000017 +0.000561i
1 nm oxide film on bare silicon, film formula: +0.000045 +0.000560i
neglected effects: change of R, equivalent width error
 oxide 1.5 nm added outside unchanged silicon, ledges bare: +2.74e-04, +0.132 nm
 top corners, radius 5 nm, 1st order with corner-point fields, wrong sign and size: +2.49e-04, +0.120 nm
 angular spread +-3 deg in the plane of incidence: +4.74e-04, +0.228 nm
 bandwidth +-2 nm: -7.21e-07, -0.000 nm
 10 K warmer, 4e-4 per K, real index only: +3.25e-04, +0.157 nm
 width variation, sigma 1 nm: -2.37e-04, -0.114 nm
 polarizer leak 1e-4, upper bound: +6.10e-05, +0.029 nm
checks complete
```
